# The smallest aligned coincidence cell of CaF2(111) on MoS2

## Problem

A CaF2 film with its (111) plane parallel to the surface lies on a MoS2 layer. Both planes have hexagonal lattices, with surface lattice constants

\[
a_C=0.3862\ \text{nm (CaF2)},\qquad a_M=0.3160\ \text{nm (MoS2)} .
\]

The crystal axes of the two lattices are parallel. Find the smallest cell that is common to both lattices with a mismatch below 0.1 percent.

Such a cell is needed, for example, to model the interface with periodic boundary conditions. The two lattices are taken as rigid, apart from the small strain that closes the remaining mismatch. MoS2 is the unstrained support, so mismatch is measured relative to the MoS2 length. "Smallest" means smallest in area. A common cell concerns the two periods; it doesn't fix where the first CaF2 atom sits above the MoS2 layer.

## A tempting solution

Let \(\mathbf e_1,\mathbf e_2\) be unit vectors 60° apart along the crystal axes. A lattice vector of CaF2 is \(a_C\mathbf u\), with \(\mathbf u=i\mathbf e_1+j\mathbf e_2\) and integers \(i,j\). Since \(\mathbf e_1\cdot\mathbf e_2=1/2\),

\[
|\mathbf u|^2=i^2+2ij\,(\mathbf e_1\cdot\mathbf e_2)+j^2=i^2+ij+j^2 .
\]

The vector \(\mathbf u\) and its copy turned by 60° span a hexagonal supercell. Its area is \(|\mathbf u|^2\) times that of the surface cell, so it holds \(N_C=|\mathbf u|^2\) surface cells. In the same way, a MoS2 vector \(a_M\mathbf v\) gives a supercell of \(N_M=|\mathbf v|^2\) surface cells.

The two supercells have equal sides if \(a_C\sqrt{N_C}=a_M\sqrt{N_M}\), that is, if

\[
\frac{N_M}{N_C}=r^2,\qquad r=\frac{a_C}{a_M}=1.222152,\qquad r^2=1.4937 .
\]

We go through the possible values of \(N_C\) in increasing order and look for the first ratio that is close enough. It occurs for \(\mathbf u=(5,4)\) and \(\mathbf v=(6,5)\):

\[
N_C=25+20+16=61,\qquad N_M=36+30+25=91 .
\]

The sides are \(\sqrt{61}\times0.3862=3.0163\) nm and \(\sqrt{91}\times0.3160=3.0144\) nm. They differ by 0.062 percent, which is below the limit. The answer would then be a cell of 61 CaF2 surface cells, with a side of 3.014 nm.

## Where it fails

The calculation compares lengths and never asks whether the two vectors point the same way. The vector \((i,j)\) has Cartesian components \(i+j/2\) and \(\sqrt3\,j/2\), so its angle \(\theta\) from the first crystal axis obeys

\[
\tan\theta=\frac{\sqrt3\,j/2}{i+j/2}.
\]

For \((5,4)\) this is \(3.464/7=0.4949\), so \(\theta=26.33^\circ\). For \((6,5)\) it is \(4.330/8.5=0.5094\), so \(\theta=27.00^\circ\). To lay one vector on the other, the film must be turned by \(\delta=0.666^\circ\). The crystal axes are then no longer parallel, and the condition of the problem is broken.

The angle looks small enough to overlook, so its effect should be compared with the tolerance. Keep the axes parallel and let \(f\) be the relative length difference, so that \(a_C|\mathbf u|=(1+f)\,a_M|\mathbf v|\). The law of cosines gives the distance between the two vector ends, relative to the MoS2 length:

\[
\rho^2=(1+f)^2+1-2(1+f)\cos\delta .
\]

With \(\cos\delta=1-2\sin^2(\delta/2)\) this becomes

\[
\rho^2=f^2+4(1+f)\sin^2(\delta/2).
\]

Here \(f=0.00062\) and \(2\sin(\delta/2)=0.01162\), hence \(\rho=0.0116\). The ends miss each other by 1.16 percent of the side, more than ten times the permitted amount, and nearly all of the miss is sideways. For equal lengths, \(f=0\), the twist that gives a displacement of 0.1 percent is \(2\arcsin(0.0005)=0.0573^\circ\). The twist of the proposed cell is almost twelve times larger.

The cell with 61 CaF2 surface cells does answer another question, that of the smallest hexagonal cell when the film may be turned freely. For aligned axes the search has to be done again.

## Correct solution

### Reduction to two integers

Suppose that a small uniform strain has made the cell vectors coincide. With parallel axes, \(\mathbf v\) is then parallel to \(\mathbf u\), and \(\mathbf v=(n/m)\,\mathbf u\). The factor is rational because both vectors have integer components, and we write it in lowest terms. The components \(ni/m\) and \(nj/m\) must be integers. Since \(m\) and \(n\) have no common factor, \(m\) must divide both \(i\) and \(j\). The shortest vectors of this kind are \(m\mathbf e_1\) and its copies turned by multiples of 60°. Hence the smallest cell for a given ratio \(n/m\) has its sides along the crystal axes: \(m\times m\) surface cells of CaF2 on \(n\times n\) of MoS2.

The mismatch before straining is

\[
f=\frac{m a_C-n a_M}{n a_M}=\frac{m r}{n}-1 .
\]

For fixed \(m\), \(f\) falls as \(n\) rises and changes sign at \(n=mr\). The smallest \(|f|\) therefore belongs to one of the two integers on either side of \(mr\). Taking the better one each time gives:

| \(m\) | \(n\) | \(m a_C\) (nm) | \(n a_M\) (nm) | \(f\) (%) |
|---|---|---|---|---|
| 1 | 1 | 0.3862 | 0.3160 | +22.2 |
| 2 | 3 | 0.7724 | 0.9480 | −18.5 |
| 3 | 4 | 1.1586 | 1.2640 | −8.34 |
| 4 | 5 | 1.5448 | 1.5800 | −2.23 |
| 5 | 6 | 1.9310 | 1.8960 | +1.85 |
| 6 | 7 | 2.3172 | 2.2120 | +4.76 |
| 7 | 9 | 2.7034 | 2.8440 | −4.94 |
| 8 | 10 | 3.0896 | 3.1600 | −2.23 |
| 9 | 11 | 3.4758 | 3.4760 | −0.006 |

The first entry below 0.1 percent is \(m=9\), \(n=11\), for which

\[
f=\frac{3.4758-3.4760}{3.4760}=-\frac{0.0002}{3.4760}=-0.006\ \text{percent}.
\]

**The smallest aligned cell is 9×9 CaF2(111) on 11×11 MoS2, with a side of 3.476 nm (34.76 Å).**

### Why the smaller cells miss by so much

The table falls from about 2 percent to almost zero in one step. The reason is that \(r\) lies very close to a fraction with denominator 9:

\[
\frac{11}{9}-r=1.222222-1.222152=0.000070 .
\]

For any integers \(m\) and \(n\) we can write

\[
mr-n=\frac{11m-9n}{9}-m\left(\frac{11}{9}-r\right).
\]

If \(1\le m\le8\), then \(11m\) is not divisible by 9, because 11 and 9 have no common factor. The integer \(11m-9n\) is therefore not zero, and the first term has magnitude at least 1/9. The second is at most \(8\times0.000070=0.00056\). Hence

\[
|mr-n|\ge 0.1111-0.0006=0.1105 .
\]

For \(n\le10\), division by \(n\) gives \(|f|\ge0.1105/10\), or about 1.1 percent. For \(n\ge11\), the film length is too short by a wide margin: \(mr\le8r=9.78\), so \(f\le9.78/11-1=-0.11\). No pair with \(m\le8\) can come near the limit of 0.1 percent.

The figure of 1.1 percent is a lower bound. The smallest mismatch that occurs is 1.85 percent, at \(m=5\), \(n=6\). There \(|mr-n|=0.1108\) is close to the bound of 0.1105, but it is divided by 6 and not by 10.

### Could an oblique cell be smaller?

So far the strain was uniform and the cell hexagonal. A model cell may also be a general parallelogram, strained differently in different directions. We now admit all such cells and require that every vector of the common cell lattice match its partner within 0.1 percent, in length and direction together:

\[
|r\mathbf u-\mathbf v|<0.001\,|\mathbf v| .
\]

Lengths are here in units of \(a_M\), so the CaF2 vector is \(r\mathbf u\). This condition even admits a very small twist, so excluding cells under it also excludes them for strictly parallel axes.

Let the cell contain \(D\) surface cells of CaF2. We first show that it has a short lattice vector. Measure \(\mathbf u\) in units of \(a_C\), so that the cell area is \(\sqrt3D/2\). Let \(\mathbf b_1\) be the shortest nonzero vector of the cell lattice, and let \(\mathbf b_2\) complete a basis. By adding a multiple of \(\mathbf b_1\) to \(\mathbf b_2\), we can make the projection of \(\mathbf b_2\) on \(\mathbf b_1\) no longer than \(|\mathbf b_1|/2\). Also \(|\mathbf b_2|\ge|\mathbf b_1|\), since \(\mathbf b_1\) is the shortest. The height \(h\) of the cell above \(\mathbf b_1\) then obeys

\[
h^2\ge|\mathbf b_1|^2-\tfrac14|\mathbf b_1|^2=\tfrac34|\mathbf b_1|^2 .
\]

The area is \(|\mathbf b_1|h\), so

\[
\frac{\sqrt3}{2}D\ge\frac{\sqrt3}{2}|\mathbf b_1|^2,\qquad |\mathbf b_1|^2\le D .
\]

Now suppose \(D<81\) and take \(\mathbf u=\mathbf b_1\), so that \(|\mathbf u|<9\). A nonzero vector whose components are both divisible by 9 has length at least 9, so \(\mathbf u\) is not of this kind. It follows that \(11\mathbf u/9\) is not a lattice vector. Its difference from any lattice vector \(\mathbf v\) is one ninth of a nonzero lattice vector, and has length at least 1/9. Replacing 11/9 by \(r\) changes this by less than \(9\times0.000071<0.0007\), so

\[
|r\mathbf u-\mathbf v|>0.1104 .
\]

The matching condition asks for much less. It implies \(|\mathbf v|<r|\mathbf u|+0.001|\mathbf v|\), hence \(|\mathbf v|<9r/0.999=11.01\), and the permitted distance is below 0.0111. The two requirements contradict each other by a factor of ten. No common cell with \(D<81\) exists, whatever its shape.

For \(D=81\) the shortest vector has \(|\mathbf b_1|\le9\). The same argument excludes every vector up to this length except those with both components divisible by 9, which have length 9 and lie along the crystal axes. The area then fixes \(h=9\sqrt3/2\), the smallest height allowed above. This requires \(|\mathbf b_2|=9\) and a projection of half that length, so \(\mathbf b_2\) is at 60° or 120° to \(\mathbf b_1\). The 9×9 cell is the one that remains.

A direct search confirms this. It went through all 5435 cell lattices with \(D\le81\), and computed for each the full deformation that carries the MoS2 cell into the CaF2 cell. One passed the limit of 0.1 percent, the 9×9 cell. Among single CaF2 vectors shorter than 9 units, the best match still misses by 1.164 percent. To the accuracy given, this is the miss found above for \((5,4)\) on \((6,5)\).

## Size and cost of the cell

With MoS2 held at its own lattice constant, the side is \(L=11a_M=3.476\) nm and the area is

\[
A=\frac{\sqrt3}{2}L^2=0.8660\times12.083=10.46\ \text{nm}^2 .
\]

The strain put on CaF2 is \((3.4760-3.4758)/3.4758=+0.006\) percent, a slight stretch. The thinnest CaF2 film is one F-Ca-F trilayer, with three atoms per surface cell. One MoS2 layer also has three. The model then contains

\[
3\times81+3\times121=243+363=606\ \text{atoms}.
\]

A thicker dielectric keeps the same in-plane cell. The spacing of successive trilayers in unstrained CaF2 is \(a_C\sqrt{2/3}=0.315\) nm, so a film of about 2 nm has six trilayers. With one MoS2 layer this makes \(6\times243+363=1821\) atoms.

If that is too many, a looser limit gives a smaller cell at the price of strain. With a limit of 2 percent, the table selects 5×5 on 6×6, with \(3(25+36)=183\) atoms for one trilayer. The CaF2 film is then compressed by \(1-1.8960/1.9310=1.8\) percent. With a limit of 2.5 percent, 4×4 on 5×5 passes, with \(3(16+25)=123\) atoms and CaF2 stretched by \(1.5800/1.5448-1=2.3\) percent. Whether such strains matter depends on the quantity to be computed, and should be checked for it. Among cells with sides along the axes, 9×9 on 11×11 is the smallest for any limit between 0.006 and 1.84 percent, so the answer doesn't hinge on the choice of 0.1 percent. Under the vector condition used for oblique cells, which tolerates a twist, the window ends earlier, at 1.16 percent, where the twisted cell of 61 on 91 begins to pass.

## How far the numbers can be trusted

**Rounding of the lattice constants.** Each constant is given to four decimals, so each may be off by 0.00005 nm. For small changes,

\[
\Delta f\approx\frac{\Delta a_C}{a_C}-\frac{\Delta a_M}{a_M}.
\]

The two terms can reach 0.013 and 0.016 percent. If they add, \(f\) lies anywhere between −0.035 and +0.023 percent. The value −0.006 percent follows from the numbers as given, but even its sign is not significant. The choice of cell is safe: the whole range lies within the limit, and 9×9 on 11×11 was also found to be the smallest aligned cell at all four extreme combinations of the constants.

**Temperature.** CaF2 expands more on heating than MoS2 does in its plane. Rough typical linear coefficients are \(\alpha_C=19\times10^{-6}\) /K and \(\alpha_M=5\times10^{-6}\) /K. Assign the given constants to 300 K and let both lattices expand freely by a temperature rise \(\Delta T\). Then

\[
1+f(\Delta T)=(1+f_0)\,\frac{1+\alpha_C\Delta T}{1+\alpha_M\Delta T},
\]

where \(f_0\) is the value at 300 K. To first order in the small quantities,

\[
f(\Delta T)\approx f_0+(\alpha_C-\alpha_M)\Delta T .
\]

The mismatch reaches +0.1 percent at

\[
\Delta T\approx\frac{0.001+0.000058}{14\times10^{-6}\ \text{/K}}\approx76\ \text{K}.
\]

This figure is only an order of magnitude. The rounding of the lattice constants alone moves it between about 55 and 96 K, and taking \(\alpha_M\) between \(2\times10^{-6}\) and \(8\times10^{-6}\) /K moves it between about 62 and 96 K. With the coefficients above, taken as constant, the 9-on-11 mismatch at a growth temperature of 600 K is +0.41 percent, and the cell no longer qualifies. The ratio of the lattice constants is then \(1.222152\times1.0057/1.0015=1.2273\), close to \(27/22\). The smallest aligned cell of the free lattices becomes 22×22 on 27×27, with a side of about 8.5 nm. This hot cell is indicative at best. A change of \(3.4\times10^{-6}\) /K in the difference of the expansion coefficients shifts the mismatch at 600 K by just over 0.1 percent, enough to spoil it.

**The real interface.** The two lattice constants are close to the usual room-temperature values of the bulk crystals, and 600 K serves only as an example of a growth temperature. Two assumptions of the model need care in a real sample: a fixed temperature and perfect alignment. With the rough coefficients above, heating by 300 K moves the mismatch by about 0.4 percent. A grain turned by 0.5° misses by \(2\sin(0.25^\circ)=0.9\) percent of the side, even if the lengths agree perfectly. The MoS2 surface has no broken bonds in its ideal form, and a film held mainly by van der Waals forces need not strain itself to reach a common period. As far as the lattice match is concerned, the 9×9 cell suits a periodic model of an aligned interface near room temperature. A calculation that uses its own relaxed lattice constants must repeat the comparison with those, since a small change in their ratio can exceed the limit of 0.1 percent. The lattice match is no evidence that a film will grow aligned, since that depends on nucleation, steps, defects and the interface energy, none of which enters a comparison of lattice constants.

## Computed results

```
Input: a(CaF2) = 0.3862 nm, a(MoS2) = 0.3160 nm
Ratio r = 1.222152; 11/9 = 1.222222
m, m*a(CaF2) [nm], n, n*a(MoS2) [nm], mismatch [%]
 1  0.3862   1  0.3160  +22.2152
 2  0.7724   3  0.9480  -18.5232
 3  1.1586   4  1.2640  -8.3386
 4  1.5448   5  1.5800  -2.2278
 5  1.9310   6  1.8960  +1.8460
 6  2.3172   7  2.2120  +4.7559
 7  2.7034   9  2.8440  -4.9437
 8  3.0896  10  3.1600  -2.2278
 9  3.4758  11  3.4760  -0.0058
Lower bound on |mismatch| for m<=8: 1.105 %
Smallest |mismatch| found for m<=8: 1.846 %
Common cells of any shape searched, D<=81: 5435
Cells passing: 1, with D = 81
Smallest vector residual below length 9: 1.164 %
Chosen cell: 9x9 CaF2 on 11x11 MoS2
Side = 3.4760 nm = 34.760 angstrom; area = 10.464 nm^2
Length difference = -0.0002 nm
Strain put on CaF2 = +0.0058 %
Surface cells: CaF2 81, MoS2 121
Atoms: CaF2 243, MoS2 363, total 606
Smallest twisted cell: CaF2 cells 61, MoS2 cells 91
  vectors (5, 4) on (6, 5), twist = 0.666 deg
  length mismatch = +0.0621 %, side = 3.0144 nm
Twist giving 0.1 % displacement: 0.0573 deg
Mismatch range from input rounding: -0.0345 to +0.0230 %
Rough expansion: CaF2 19e-6 /K, MoS2 5e-6 /K
Reference 300 K, growth 600 K
Heating at which 9-on-11 reaches 0.1 %: 75.6 K (linear estimate 75.5 K)
9-on-11 mismatch at growth temperature: +0.414 %
Smallest aligned cell when hot: 22 on 27, side 8.545 nm
```
